# Exponential k-point grid convergence in a Chern insulator: a numerical check

```python
# Haldane model, flux pi/2, lower band filled. Energies in t, lengths in a.
# H(k)=sum_R H(R) exp(i k.R), k1=k.a1, k2=k.a2, a1=(1,0), a2=(1/2,sqrt3/2), H traceless,
# D=Tr H^2/2, P=(1-H/sqrt D)/2, e=-sqrt D, nA=P_AA, fhat(R)=BZ average of f exp(-i k.R).
# Tested: (a) for Chern number C!=0 the gauge u=P|B>/|P|B>| has a vortex of winding C, its
# Wannier function decays as Ac/(2 pi R^2), its second moment grows as (Ac/2pi) ln N;
# (b) for any C the NxN grid error of e and nA is ~6 Re fhat(N a1), where for f=h D^s
# fhat(N a1) ~ h beta^s N^(-s-1) sqrt(2 pi beta/(N Dyy)) exp(-i N xs)/(2 pi Gamma(-s)),
# xs = nearest complex zero of D on k2=k1/2, alpha=-Im xs, beta=i(d1+d2/2)D, Dyy=d2^2 D.
import numpy as np
from scipy.special import gamma
pi = np.pi
t, mu = 1.0, 1.0                 # mu = 3 sqrt3 t2
t2 = mu/(3*np.sqrt(3)); g = 2*t2
Ac = np.sqrt(3)/2; v = np.sqrt(3)/2*t
Kp = (2*pi/3, 4*pi/3)

def hops(M):
    h = [(0, 0, 0, 0, M), (1, 1, 0, 0, -M)]
    for r1, r2 in [(0, 0), (-1, 0), (0, -1)]:
        h += [(0, 1, r1, r2, t), (1, 0, -r1, -r2, t)]
    for r1, r2 in [(1, 0), (-1, 1), (0, -1)]:
        h += [(0, 0, r1, r2, 1j*t2), (0, 0, -r1, -r2, -1j*t2),
              (1, 1, r1, r2, -1j*t2), (1, 1, -r1, -r2, 1j*t2)]
    return h

def Hk(M, k1, k2, n1=0, n2=0):   # H or its partial derivatives; k may be complex
    k1, k2 = np.asarray(k1), np.asarray(k2)
    H = np.zeros(np.broadcast(k1, k2).shape + (2, 2), complex)
    for a, b, r1, r2, amp in hops(M):
        c = amp*(1j*r1)**n1*(1j*r2)**n2
        H[..., a, b] += c*np.exp(1j*r1*k1)*np.exp(1j*r2*k2)
    return H

tr2 = lambda A, B: np.einsum('...ij,...ji->...', A, B)
def Dfun(M, k1, k2):
    H = Hk(M, k1, k2); return 0.5*tr2(H, H)
def proj(M, k1, k2):
    H = Hk(M, k1, k2)
    return 0.5*(np.eye(2) - H/np.sqrt(0.5*tr2(H, H))[..., None, None])
def curvature(M, k1, k2):
    H = Hk(M, k1, k2); D = (0.5*tr2(H, H))[..., None, None]; dP = []
    for n in [(1, 0), (0, 1)]:
        dH = Hk(M, k1, k2, *n)
        dP.append(-0.5*(dH/np.sqrt(D) - H*tr2(H, dH)[..., None, None]/(2*D**1.5)))
    return (1j*tr2(proj(M, k1, k2), dP[0]@dP[1] - dP[1]@dP[0])).real
def gauge(M, k1, k2, normalize=True):
    psi = proj(M, k1, k2)[..., :, 1]
    return psi/np.linalg.norm(psi, axis=-1, keepdims=True) if normalize else psi
def grid(N):
    k = 2*pi*np.arange(N)/N; return k[:, None], k[None, :]
def diag(M, k1, k2):
    w, U = np.linalg.eigh(Hk(M, k1, k2))
    return w[..., 0], abs(U[..., 0, 0])**2, U[..., :, 0]
def grid_avg(M, N):
    e, n, _ = diag(M, *grid(N)); return np.array([e.mean(), n.mean()])
def branch_points(M):            # zeros x=2u of D on k2=k1/2 with Im x<0, nearest first
    z = np.concatenate([np.roots([-g/2, t+g, t+1j*M, t-g, g/2]),
                        np.roots([g/2, t-g, t-1j*M, t+g, -g/2])])
    z = z[abs(z) > 1]; z = z[np.argsort(abs(z))]
    return -1j*np.log(z)         # values of u
def roots_z1(M, k2):             # roots in z1=exp(i k1) of z1^2 D for each k2
    c = np.fft.fft(Dfun(M, 2*pi*np.arange(8)[:, None]/8, k2[None, :]), axis=0)/8
    return [np.roots(c[[2, 1, 0, -1, -2], j]) for j in range(len(k2))]
def cluster(M, N):
    H = np.zeros((2*N*N, 2*N*N), complex)
    for i in range(N):
        for j in range(N):
            for a, b, r1, r2, amp in hops(M):
                H[2*(i*N+j)+a, 2*(((i+r1) % N)*N + (j+r2) % N)+b] += amp
    w, U = np.linalg.eigh(H)
    return np.array([w[:N*N].sum()/N**2, (abs(U[0, :N*N])**2).sum()])
def fd(fun, k1, k2, h=1e-5):
    return ((fun(k1+h, k2)-fun(k1-h, k2))/(2*h), (fun(k1, k2+h)-fun(k1, k2-h))/(2*h))

print(f"t = {t} t, 3sqrt3*t2 = {mu} t, t2 = {t2:.6f} t, v = {v:.6f} t*a, Ac = {Ac:.6f} a^2")
law = Ac/(2*pi)
print(f"Ac/(2 pi) = {law:.6f} a^2")
alphas = {}
for name, M in [("Chern", 0.5), ("trivial", 1.5)]:
    chern = name == "Chern"
    e, n, U = diag(M, *grid(120)); ref = np.array([e.mean(), n.mean()])
    gap = -2*e.max(); assert abs(gap - 2*abs(M-mu)) < 1e-12
    xg, wg = np.polynomial.legendre.leggauss(200); kg = pi*(xg+1)
    eg, ng, _ = diag(M, kg[:, None], kg[None, :]); W = np.outer(wg, wg)/4
    assert np.allclose([(W*eg).sum(), (W*ng).sum()], ref, atol=1e-12, rtol=0)
    ehat, nhat = np.fft.fft2(e)/120**2, np.fft.fft2(n)/120**2
    cl = cluster(M, 6)           # real-space ring = grid = sum of images
    assert np.allclose(cl, grid_avg(M, 6), atol=1e-11, rtol=0)
    assert np.allclose(cl, [ehat[::6, ::6].sum(), nhat[::6, ::6].sum()], atol=1e-11, rtol=0)
    print(f"--- {name}: M = {M} t, m = {M-mu} t, gap = {gap:.6f} t")
    print(f"E = {ref[0]:.12f} t/cell, nA = {ref[1]:.12f} electrons")
    # Chern number: plaquettes of eigenvectors against projector curvature
    L1 = np.sum(U.conj()*np.roll(U, -1, 0), -1); L2 = np.sum(U.conj()*np.roll(U, -1, 1), -1)
    Cpl = -np.angle(L1*np.roll(L2, -1, 0)*np.roll(L1, -1, 1).conj()*L2.conj()).sum()/(2*pi)
    C = int(round(Cpl)); assert abs(Cpl-C) < 1e-9 and abs(C) == (1 if chern else 0)
    CN = [2*pi*curvature(M, *grid(N)).mean() for N in (10, 20, 30)]
    assert abs(CN[2]-C) < (1e-6 if chern else 1e-4)
    print(f"C = {C}; grid error of C, N=10,20,30: " + ", ".join(f"{c-C:.2e}" for c in CN))
    # closed form of D at a complex point
    u, y = 0.7-0.2j, 1.1+0.1j
    Dc = t*t*(1+4*np.cos(u)**2+4*np.cos(u)*np.cos(y)) \
        + (M-g*np.sin(2*u)+2*g*np.sin(u)*np.cos(y))**2
    assert abs(Dc + np.linalg.det(Hk(M, 2*u, u+y))) < 1e-12
    # branch point
    us = branch_points(M); u = us[0]; xs = 2*u; al = -xs.imag; alphas[name] = al
    assert -2*us[1].imag > 1.2*al
    H, H1, H2, H22 = Hk(M, xs, u), Hk(M, xs, u, 1, 0), Hk(M, xs, u, 0, 1), Hk(M, xs, u, 0, 2)
    assert abs(np.linalg.det(H)) < 1e-12 and abs(tr2(H, H2)) < 1e-12
    beta = 1j*tr2(H, H1+0.5*H2); Dyy = tr2(H2, H2)+tr2(H, H22); dz = H[0, 0]
    assert beta.real > 0 and (Dyy/beta).real > 0
    kk = 2*pi*(np.arange(240)+0.5)/240
    inside = lambda kap: {int(np.sum(abs(r) < np.exp(kap))) for r in roots_z1(M, kk-0.5j*kap)}
    assert all(inside(kap) == {2} for kap in np.linspace(0, 0.99*al, 16))
    assert inside(1.03*al) != {2}
    al0 = min(np.log(abs(r)[abs(r) > 1]).min()
              for r in roots_z1(M, 2*pi*(np.arange(1500)+0.5)/1500))
    assert al0 < 0.97*al
    quad = abs(M-mu)/np.sqrt(v*v + mu*(M-mu)/2)
    assert abs(quad/al-1) < 0.15
    print(f"xs = {xs.real % (2*pi):.6f} {xs.imag:+.6f}i rad (2pi/3 = {Kp[0]:.6f})")
    print(f"alpha = {al:.6f}, alpha0 = {al0:.6f}, quadratic estimate = {quad:.4f} (1/a)")
    print(f"beta = {beta:.5f} t^2, Dyy = {Dyy:.5f} t^2, dz* = {dz:.5f} t")
    def asym(N):
        base = lambda s: beta**s*N**(-s-1)*np.sqrt(2*pi*beta/(N*Dyy))/(2*pi*gamma(-s))
        return np.array([-base(0.5), -dz/2*base(-0.5)])*np.exp(-1j*N*xs)
    # Riesz integral at complex k
    kc = (Kp[0]+0.1-0.5j*al, Kp[1]-0.25j*al); Hc = Hk(M, *kc)
    lam = np.linalg.eigvals(Hc); lam = lam[np.argmin(lam.real)]
    dzs = abs(lam)*np.exp(2j*pi*np.arange(64)/64)
    Pr = np.mean([d*np.linalg.inv((lam+d)*np.eye(2)-Hc) for d in dzs], axis=0)
    assert np.allclose(Pr, proj(M, *kc), atol=1e-11) and np.allclose(Pr@Pr, Pr, atol=1e-11)
    # Fourier coefficients on a shifted contour
    ka = 0.9*al
    Hs = Hk(M, 2*pi*np.arange(1024)[:, None]/1024-1j*ka, 2*pi*np.arange(256)[None, :]/256-0.5j*ka)
    sq = np.sqrt(0.5*tr2(Hs, Hs))
    fs = np.array([np.fft.fft(f.mean(1))/1024 for f in (-sq, 0.5*(1-Hs[..., 0, 0]/sq))])
    coef = lambda N: fs[:, N]*np.exp(-ka*N)
    assert np.allclose(coef(10), [ehat[10, 0], nhat[10, 0]], rtol=1e-8, atol=0)
    assert abs(ehat[10, 0]-ehat[-10, 10]) < 1e-14 and abs(ehat[10, 0]-ehat[0, -10]) < 1e-14
    r = {N: coef(N)/asym(N) for N in (40, 80, 160)}
    assert np.all(abs(r[160]-1) < 0.06) and np.all(abs(2*r[160]-r[80]-1) < 0.01)
    for N in r:
        print(f"N={N}: fhat/asymptote  E {r[N][0]:.4f}  nA {r[N][1]:.4f}")
    print("N: dE, predicted, envelope (t/cell) | dnA, predicted, envelope (electrons)")
    for N in (6, 12, 18, 24, 30):
        err = grid_avg(M, N)-ref; p = 6*asym(N)
        if N >= 24:
            assert np.all(abs(err-6*coef(N).real) < 0.02*abs(p))
            assert np.all(abs(err-p.real) < 0.35*abs(p))   # O(1/N) corrections
        print(f"{N}: {err[0]:.3e} {p[0].real:.3e} {abs(p[0]):.3e} | "
              f"{err[1]:.3e} {p[1].real:.3e} {abs(p[1]):.3e}")
    rho = np.fft.fft2(U[..., :, None]*U[..., None, :].conj(), axes=(0, 1))/120**2
    rn = [np.linalg.norm(rho[j, 0]) for j in (10, 20, 30)]
    rate = np.log(20*rn[1]/(30*rn[2]))/10; assert abs(rate/al-1) < 0.03
    print("|rho(n a1)|, n=10,20,30: " + ", ".join(f"{x:.3e}" for x in rn)
          + f"; rate of n|rho| = {rate:.4f} 1/a")
    # obstruction
    for k in [(0.3, 1.0), (2.0, 3.5), (5.0, 2.2)]:
        d1, d2 = fd(lambda a, b: gauge(M, a, b), *k)
        assert abs(-2*np.vdot(d1, d2).imag - curvature(M, *k)) < 1e-7
    d1, d2 = fd(lambda a, b: gauge(M, a, b, False), *grid(64))
    assert abs(np.sum(d1.conj()*d2, -1).mean().imag) < 1e-9
    Smin = (1-n).min(); assert (Smin < 1e-12) if chern else (Smin > 0.5)
    if chern:
        th = 2*pi*np.arange(200)/200
        uA = gauge(M, Kp[0]+0.1*np.cos(th), Kp[1]+0.1*np.sin(th))[:, 0]
        wind = np.angle(np.roll(uA, -1)/uA).sum()/(2*pi); assert abs(wind-C) < 1e-9
        print(f"winding of u_A around K' = {wind:.6f}")
    sp = []
    for N in (64, 256, 1024):    # all 1 mod 3: same placement of K' inside the mesh
        uu = gauge(M, *grid(N)); wb = 2/(3*(4*pi/np.sqrt(3)/N)**2)
        sp.append(wb*sum((abs(np.roll(uu, s, (0, 1))-uu)**2).sum(-1).mean()
                         for s in [(1, 0), (0, 1), (1, 1)]))
    slope = (sp[2]-sp[1])/np.log(4)
    w = np.fft.fft2(uu, axes=(0, 1))/1024**2; wA = abs(w[:, 0, 0])
    print(f"min <B|P|B> = {abs(Smin):.6f}; <R^2>, N=64,256,1024: "
          + ", ".join(f"{x:.5f}" for x in sp) + f" a^2; per ln N = {slope:.5f} a^2")
    print("|w_A(n a1)|, n=10,20,30,40: " + ", ".join(f"{wA[j]:.3e}" for j in (10, 20, 30, 40)))
    if chern:
        pw = np.log(wA[60]/wA[30])/np.log(2)
        assert abs(slope/law-1) < 0.02 and abs(3600*wA[60]/law-1) < 0.1 and abs(pw+2) < 0.15
        print(f"n^2|w_A| at n=30,60: {900*wA[30]:.5f}, {3600*wA[60]:.5f} a^2; power = {pw:.3f}")
    else:
        m = np.fft.fftfreq(1024, 1/1024); R2 = m[:, None]**2+m[None, :]**2+m[:, None]*m[None, :]
        mom = (R2*(abs(w)**2).sum(-1)).sum(); rw = np.log(wA[20]/wA[40])/20
        assert abs(mom/sp[2]-1) < 1e-3 and abs(slope) < 1e-3 and rw > 0.8*al
        print(f"sum R^2|w|^2 = {mom:.5f} a^2; mean decay rate n=20..40 = {rw:.4f} 1/a")
assert alphas["Chern"] > alphas["trivial"]
print(f"alpha ratio Chern/trivial = {alphas['Chern']/alphas['trivial']:.4f}")
for m in (-0.01, 0.01):
    a = -2*branch_points(mu+m)[0].imag; assert abs(a*v/abs(m)-1) < 0.01
    print(f"m = {m} t: alpha = {a:.6f} 1/a, |m|/v = {abs(m)/v:.6f} 1/a")
E = [grid_avg(mu, N)[0] for N in (48, 96, 192)]
q = (E[0]-E[1])/(E[1]-E[2]); assert abs(q/8-1) < 0.03
print(f"m = 0: E48-E96 = {E[0]-E[1]:.3e}, E96-E192 = {E[1]-E[2]:.3e} t/cell, ratio = {q:.3f}")
print("all good")
```

Printed output:

```
t = 1.0 t, 3sqrt3*t2 = 1.0 t, t2 = 0.192450 t, v = 0.866025 t*a, Ac = 0.866025 a^2
Ac/(2 pi) = 0.137832 a^2
--- Chern: M = 0.5 t, m = -0.5 t, gap = 1.000000 t
E = -1.755223168534 t/cell, nA = 0.370933462171 electrons
C = -1; grid error of C, N=10,20,30: 3.78e-03, -4.81e-06, 5.90e-09
xs = 2.204089 -0.668728i rad (2pi/3 = 2.094395)
alpha = 0.668728, alpha0 = 0.545587, quadratic estimate = 0.7071 (1/a)
beta = 0.75482-0.25013j t^2, Dyy = 1.01638+1.29356j t^2, dz* = -0.60777-0.04547j t
N=40: fhat/asymptote  E 1.0232-0.0503j  nA 1.0070-0.0013j
N=80: fhat/asymptote  E 1.0121-0.0247j  nA 1.0032-0.0006j
N=160: fhat/asymptote  E 1.0062-0.0123j  nA 1.0015-0.0003j
N: dE, predicted, envelope (t/cell) | dnA, predicted, envelope (electrons)
6: -7.505e-05 2.941e-05 2.104e-04 | 5.049e-04 4.932e-04 9.674e-04
12: -6.395e-07 -4.710e-07 9.514e-07 | -1.107e-06 -1.076e-06 8.751e-06
18: -7.725e-09 -7.061e-09 7.650e-09 | -7.596e-08 -7.433e-08 1.055e-07
24: -7.615e-11 -7.516e-11 7.784e-11 | -1.438e-09 -1.420e-09 1.432e-09
30: -5.127e-13 -5.448e-13 9.012e-13 | -1.807e-11 -1.791e-11 2.072e-11
|rho(n a1)|, n=10,20,30: 1.512e-05, 9.119e-09, 7.482e-12; rate of n|rho| = 0.6700 1/a
winding of u_A around K' = -1.000000
min <B|P|B> = 0.000000; <R^2>, N=64,256,1024: 0.73990, 0.93309, 1.12439 a^2; per ln N = 0.13799 a^2
|w_A(n a1)|, n=10,20,30,40: 1.238e-03, 3.268e-04, 1.479e-04, 8.396e-05
n^2|w_A| at n=30,60: 0.13314, 0.13554 a^2; power = -1.974
--- trivial: M = 1.5 t, m = 0.5 t, gap = 1.000000 t
E = -2.249893884417 t/cell, nA = 0.158903219120 electrons
C = 0; grid error of C, N=10,20,30: -1.14e-02, -6.55e-06, 6.50e-07
xs = 2.118747 -0.497010i rad (2pi/3 = 2.094395)
alpha = 0.497010, alpha0 = 0.428410, quadratic estimate = 0.5000 (1/a)
beta = 1.00852-0.10123j t^2, Dyy = 2.62285+0.78018j t^2, dz* = 0.43789-0.00922j t
N=40: fhat/asymptote  E 1.0471-0.0262j  nA 0.9897-0.0127j
N=80: fhat/asymptote  E 1.0237-0.0127j  nA 0.9950-0.0063j
N=160: fhat/asymptote  E 1.0119-0.0062j  nA 0.9976-0.0031j
N: dE, predicted, envelope (t/cell) | dnA, predicted, envelope (electrons)
6: 6.676e-04 5.386e-04 5.825e-04 | -1.377e-03 -1.438e-03 1.510e-03
12: 6.957e-06 6.344e-06 7.382e-06 | -3.249e-05 -3.434e-05 3.828e-05
18: 1.357e-07 1.290e-07 1.663e-07 | -1.017e-06 -1.065e-06 1.294e-06
24: 3.292e-09 3.203e-09 4.742e-09 | -3.460e-08 -3.598e-08 4.918e-08
30: 8.713e-11 8.630e-11 1.538e-10 | -1.201e-09 -1.246e-09 1.994e-09
|rho(n a1)|, n=10,20,30: 4.680e-05, 1.551e-07, 7.067e-10; rate of n|rho| = 0.4986 1/a
min <B|P|B> = 0.723607; <R^2>, N=64,256,1024: 0.13186, 0.13206, 0.13207 a^2; per ln N = 0.00001 a^2
|w_A(n a1)|, n=10,20,30,40: 1.268e-05, 3.407e-08, 1.371e-10, 6.493e-13
sum R^2|w|^2 = 0.13207 a^2; mean decay rate n=20..40 = 0.5434 1/a
alpha ratio Chern/trivial = 1.3455
m = -0.01 t: alpha = 0.011586 1/a, |m|/v = 0.011547 1/a
m = 0.01 t: alpha = 0.011509 1/a, |m|/v = 0.011547 1/a
m = 0: E48-E96 = 1.041e-05, E96-E192 = 1.302e-06 t/cell, ratio = 7.993
all good
```
